**Surface dipole and work function from Poisson's equation**

The program examines \(D=-(e/\varepsilon_0)\int z\rho\,dz\) and \(\Phi=D-\bar\mu\), where \(D\) is the electrostatic barrier, \(\rho\) the plane-averaged charge density, \(\Phi\) the work function and \(\bar\mu\) the bulk chemical potential measured from the interior electrostatic energy. It asserts that the first moment agrees with direct integration of Poisson's equation for a neutral profile, and that a crystal needs a density averaged over one period. The two raw crystal moments it prints are simple sums with an endpoint error of up to about 1 V; they serve to show the dependence on the cut. For self-consistent jellium slabs at \(8\times10^{22}\) electrons per cm³, it asserts that \(D-\bar\mu\) agrees with the Fermi level within 0.04 eV, and the output gives 3.494 eV for both. It also asserts agreement between the Fermi level and total-energy differences, and between the potential at the background edge and a force balance. Further runs with a uniform ionic potential \(W\) show the dipole offsetting most of the bulk shift. The run labelled "face-averaged" uses the value of \(W\) for spherical cells and a flat surface, which is not an average over crystal faces: every face of this lattice has a higher \(W\). The last lines give the shift of the kinetic chemical potential at 300 K and fixed density, and the image-force lowering in an applied field.

## Program and output

```python
"""
Result under test: at a flat neutral metal surface (z points outward)
    D = -(e/eps0) * integral z rho(z) dz,    Phi = D - mu_bulk.
D: electrostatic barrier for an electron; rho: plane-averaged charge density;
Phi: work function; mu_bulk: bulk chemical potential measured from the mean
interior electrostatic energy.  In a crystal rho is averaged over one period.
The example is a Kohn-Sham jellium slab in the local density approximation.
Slab calculations use hartree atomic units; model profiles use nm, V and e.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from pyscf.dft import libxc

BOHR = const.physical_constants["Bohr radius"][0] * 1e9       # nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9                 # V nm
pi = np.pi

# ---- Poisson's equation against the first moment, asymmetric profile ----
sheets = [(1.2, -0.10, 0.05), (-0.9, 0.06, 0.08), (-0.3, 0.20, 0.10)]


def profile(z, surplus=0.0):
    """Charge density in e/nm^3 from Gaussian sheets, plus optional net charge."""
    parts = sheets + [(surplus, 0.0, 0.05)]
    return sum(q * np.exp(-0.5 * ((z - c) / s) ** 2) / (s * np.sqrt(2 * pi))
               for q, c, s in parts)


def integrate_poisson(surplus):
    return solve_ivp(lambda z, y: [y[1], -E_OVER_EPS0 * profile(z, surplus)],
                     (1.5, -1.5), [0.0, 0.0], rtol=1e-10, atol=1e-11,
                     max_step=0.02, dense_output=True)


def moment(origin, surplus=0.0, lower=-1.5):
    return quad(lambda z: (z - origin) * profile(z, surplus), lower, 1.5,
                points=[0.0, 0.1] if lower < 0 else None,
                epsabs=1e-11, limit=300)[0]


neutral = integrate_poisson(0.0)
profile_step = -neutral.y[0, -1]
assert abs(neutral.y[1, -1]) < 1e-6
assert abs(profile_step - E_OVER_EPS0 * moment(0.0)) < 1e-6
assert abs(moment(0.0) - moment(0.7)) < 1e-8
cut = 0.05
assert abs(-neutral.sol(cut)[0] - E_OVER_EPS0 * moment(cut, lower=cut)) < 1e-6
charged = integrate_poisson(0.01)
assert abs(charged.y[1, -1]) > 0.1                 # inner field when the outer field is zero
assert abs(moment(0.0, 0.01) - moment(0.7, 0.01)) > 1e-3

# ---- crystal: the period-averaged density gives the mean-potential step ----
period, mean_density, ion_width, edge_width = 0.30, 80.0, 0.03, 0.10
per_cell = 600
dz = period / per_cell
zc = dz * np.arange(-12 * per_cell, 3 * per_cell + 1)
crystal = -0.5 * mean_density * erfc(zc / edge_width)
for layer in range(31):
    u = (zc + (layer + 0.5) * period) / ion_width
    crystal += (mean_density * period * np.exp(-0.5 * u * u)
                / (ion_width * np.sqrt(2 * pi)))
charge_below = cumulative_trapezoid(crystal, dx=dz, initial=0)
slope = E_OVER_EPS0 * (charge_below[-1] - charge_below)
potential = cumulative_trapezoid(slope, dx=dz, initial=0)
potential -= potential[-1]
first = 4 * per_cell
mean_step = -np.trapezoid(potential[first:first + per_cell + 1], dx=dz) / period \
    if hasattr(np, "trapezoid") else \
    -np.trapz(potential[first:first + per_cell + 1], dx=dz) / period
half = per_cell // 2
smooth = (charge_below[2 * half:] - charge_below[:-2 * half]) / period
smooth_step = E_OVER_EPS0 * np.sum(zc[half:-half] * smooth) * dz
assert abs(mean_step - smooth_step) < 2e-3
boundary_step = -potential[first]
quadrupole = E_OVER_EPS0 * mean_density * (period**2 / 24 - ion_width**2 / 2)
assert abs((boundary_step - mean_step) - quadrupole) < 2e-3
raw_boundary = E_OVER_EPS0 * np.sum((zc * crystal)[first:]) * dz
raw_quarter = E_OVER_EPS0 * np.sum((zc * crystal)[first + per_cell // 4:]) * dz
assert abs(raw_boundary - raw_quarter) > 1.0       # raw moment has no limit


# ---- local density approximation and the bulk term ----
def xc(n):
    """Exchange-correlation energy per electron and potential (Perdew-Wang)."""
    n = np.maximum(n, 1e-20)
    rs = (3 / (4 * pi * n)) ** (1 / 3)
    ex = -0.75 * (3 * n / pi) ** (1 / 3)
    A, a1, b1, b2, b3, b4 = 0.031091, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294
    root = np.sqrt(rs)
    q0 = -2 * A * (1 + a1 * rs)
    q1 = 2 * A * (b1 * root + b2 * rs + b3 * rs * root + b4 * rs**2)
    dq1 = A * (b1 / root + 2 * b2 + 3 * b3 * root + 4 * b4 * rs)
    log_term = np.log1p(1 / q1)
    ec = q0 * log_term
    dec = -2 * A * a1 * log_term - q0 * dq1 / (q1**2 + q1)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def energy_per_electron(n):
    return 0.3 * (3 * pi**2 * n) ** (2 / 3) + xc(n)[0]


density_nm3 = 80.0                                  # equals 8e22 per cm^3
nbar = density_nm3 * BOHR**3
k_fermi = (3 * pi**2 * nbar) ** (1 / 3)
fermi_kinetic = k_fermi**2 / 2
mu_xc = float(xc(nbar)[1])
mu_bulk = fermi_kinetic + mu_xc
library_exc = libxc.eval_xc("LDA_X,LDA_C_PW", np.array([nbar]))[0][0]
assert abs(library_exc - xc(nbar)[0]) < 1e-5
dn = 1e-4 * nbar
numeric_mu = ((nbar + dn) * energy_per_electron(nbar + dn)
              - (nbar - dn) * energy_per_electron(nbar - dn)) / (2 * dn)
assert abs(numeric_mu - mu_bulk) < 1e-6
edge_rise_theory = mu_bulk - energy_per_electron(nbar)  # n d(energy)/dn


# ---- self-consistent jellium slab ----
def solve_slab(width, ionic=0.0, removed=0.0):
    """ionic: uniform extra potential inside; removed: electrons taken per area."""
    n_in, pad, n_basis = 240, 80, 100
    size = n_in + 2 * pad
    h = width / n_in
    z = (np.arange(size) - (size - 1) / 2) * h
    inside = (np.abs(z) < width / 2).astype(float)
    background = nbar * inside
    box = (size + 1) * h
    m = np.arange(1, n_basis + 1)
    basis = np.sqrt(2 / box) * np.sin(
        pi * np.outer(np.arange(1, size + 1), m) / (size + 1))
    kinetic = np.diag(0.5 * (m * pi / box) ** 2)
    minus_laplacian = (2 * np.eye(size) - np.eye(size, k=1)
                       - np.eye(size, k=-1)) / h**2
    coulomb = 4 * pi * np.linalg.inv(minus_laplacian)  # zero at the box walls
    electrons = nbar * width - removed
    depth = fermi_kinetic + 0.13                    # starting guess only
    v = -0.5 * depth * (1 - np.tanh((np.abs(z) - width / 2) / 1.5))
    converged = False
    for iteration in range(200):
        levels, coeff = np.linalg.eigh(
            kinetic + h * basis.T @ (v[:, None] * basis))
        psi = basis @ coeff
        for occ in range(1, n_basis):
            fermi = (pi * electrons + levels[:occ].sum()) / occ
            if fermi <= levels[occ]:
                break
        weight = (fermi - levels[:occ]) / pi
        squares = psi[:, :occ] ** 2
        n = squares @ weight
        v_es = coulomb @ (n - background)
        exc, vxc = xc(n)
        residual = v_es + vxc + ionic * inside - v
        if np.max(np.abs(residual)) < 1e-8:
            converged = True
            break
        if iteration in (0, 2, 5, 10):
            # static response of the slab, used to damp charge sloshing
            total = squares.sum(axis=1)
            response = (np.outer(total, total) / occ - squares @ squares.T) / pi
            for j in range(occ):
                gap = levels[j] - levels
                gap[j] = np.inf
                green = (psi / gap) @ psi.T
                response += (2 * weight[j]
                             * np.outer(psi[:, j], psi[:, j]) * green)
            precondition = np.linalg.inv(np.eye(size) - coulomb @ response * h)
        v = v + 0.8 * precondition @ residual
    assert converged, "slab did not converge"
    band = (occ * fermi**2 - np.sum(levels[:occ] ** 2)) / (2 * pi)
    energy = band + h * np.sum(-v * n + 0.5 * (n - background) * v_es
                               + n * exc + ionic * inside * n)
    right = z > 0
    outside = z > width / 2
    last = pad + n_in - 1                           # last point inside the edge
    middle = size // 2
    return dict(
        phi=-fermi, energy=energy,
        barrier=4 * pi * h * np.sum((z * (n - background))[right]),
        drop=-v_es[middle],
        spill=h * np.sum(n[outside]),
        edge_field=(v_es[last + 1] - v_es[last]) / h,
        edge_rise=0.5 * (v_es[last] + v_es[last + 1]) - v_es[middle],
        edge_density=0.5 * (n[last] + n[last + 1]) / nbar)


wavelength = 2 * pi / k_fermi
widths = wavelength * (5 + np.arange(6) / 6)
slabs = [solve_slab(w) for w in widths]
for s in slabs:
    assert abs(s["barrier"] - s["drop"]) * HARTREE < 1e-3
    assert abs(s["edge_field"] - 4 * pi * s["spill"]) < 1e-5
mean = {key: np.mean([s[key] for s in slabs]) for key in slabs[0]}
phi_split = mean["barrier"] - mu_bulk
# tolerances of 0.04 eV allow for the finite slab thickness
assert abs(mean["phi"] - phi_split) * HARTREE < 0.04
assert abs(mean["edge_rise"] - edge_rise_theory) * HARTREE < 0.04

# Fermi level against the removal energy from total energies
test_width, reference = widths[3], slabs[3]
delta = 2e-4
removal = (solve_slab(test_width, removed=delta)["energy"]
           - solve_slab(test_width, removed=-delta)["energy"]) / (2 * delta)
assert abs(removal - reference["phi"]) * HARTREE < 2e-3

# ---- neglected ions: uniform interior potential from bulk stability ----
valence = 3
cell_radius = (3 * valence / (4 * pi * nbar)) ** (1 / 3)


def slope_with_ions(core):
    def total(n):
        r0 = (3 * valence / (4 * pi * n)) ** (1 / 3)
        return energy_per_electron(n) - 0.9 * valence / r0 + 2 * pi * n * core**2
    return (total(nbar + dn) - total(nbar - dn)) / (2 * dn)


core_radius = brentq(slope_with_ions, 0.01, cell_radius)


def ion_minus_background(r):
    ion = -valence / r if r > core_radius else 0.0
    return ion + valence * (1.5 - r**2 / (2 * cell_radius**2)) / cell_radius


ionic_flat = 3 / cell_radius**3 * quad(
    lambda r: r**2 * ion_minus_background(r), 0, cell_radius,
    points=[core_radius])[0]
assert abs(ionic_flat + edge_rise_theory) < 1e-5
cube = (4 * valence / nbar) ** (1 / 3)              # face-centred cubic edge
spacings = {"(111)": cube / np.sqrt(3), "(100)": cube / 2}
ionic_terms = {"face-averaged": ionic_flat}  # sphere value, not a mean over faces
for face, d in spacings.items():
    ionic_terms[face] = ionic_flat - pi * nbar * (d**2 / 6 - 0.4 * cell_radius**2)
ionic_runs = {}
for face, w_ion in ionic_terms.items():
    run = solve_slab(test_width, ionic=w_ion)
    # one slab width only, so the standing-wave ripple is not averaged out
    assert abs(run["phi"] - (run["barrier"] - mu_bulk - w_ion)) * HARTREE < 0.1
    ionic_runs[face] = run

# ---- neglected temperature and applied field ----
kt = const.k * 300 / const.e
ef = fermi_kinetic * HARTREE
x = np.linspace(-35, 35, 7001)
kernel = (x[1] - x[0]) / (4 * np.cosh(x / 2) ** 2)
mu_300 = brentq(lambda mu: np.sum((mu + kt * x) ** 1.5 * kernel) - ef**1.5,
                0.99 * ef, 1.01 * ef, xtol=1e-13)
thermal_shift = mu_300 - ef
assert abs(thermal_shift / (-pi**2 * kt**2 / (12 * ef)) - 1) < 0.02
field = 0.01                                        # V/nm, equals 0.1 MV/cm
coulomb_nm = E_OVER_EPS0 / (4 * pi)
top = minimize_scalar(lambda s: coulomb_nm / (4 * s) + field * s,
                      bounds=(0.1, 100), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.fun - np.sqrt(coulomb_nm * field)) < 1e-6

# ---- printed results ----
print(f"e/eps0 = {E_OVER_EPS0:.4f} V nm")
print(f"sheet profile: potential step, Poisson = {profile_step:.4f} V")
print(f"sheet profile: step, first moment = {E_OVER_EPS0*moment(0.0):.4f} V")
print(f"charged profile (0.01 e/nm^2): inner slope = {charged.y[1,-1]:.4f} V/nm")
print(f"crystal model: period = {period:.2f} nm, density = {mean_density:.0f} /nm^3")
print(f"crystal model: ion width = {ion_width:.2f} nm, edge = {edge_width:.2f} nm")
print(f"crystal: mean-potential step, Poisson = {mean_step:.3f} V")
print(f"crystal: step from averaged density = {smooth_step:.3f} V")
print(f"crystal: step from cell boundary = {boundary_step:.3f} V")
print(f"crystal: raw moment/eps0, cut at boundary = {raw_boundary:.2f} V")
print(f"crystal: raw moment/eps0, cut 1/4 period on = {raw_quarter:.2f} V")
print(f"jellium: electron density = {density_nm3*1e21:.1e} cm^-3")
print(f"jellium: Fermi wavelength = {wavelength*BOHR:.4f} nm")
print(f"slab widths: {widths[0]*BOHR:.3f} to {widths[-1]*BOHR:.3f} nm, "
      f"{len(widths)} slabs")
print(f"bulk: kinetic Fermi energy = {ef:.3f} eV")
print(f"bulk: exchange-correlation potential = {mu_xc*HARTREE:.3f} eV")
print(f"bulk: mu_bulk = {mu_bulk*HARTREE:.3f} eV")
print(f"surface: density at edge / bulk density = {mean['edge_density']:.3f}")
spill_nm = mean["spill"] / BOHR**2
dipole_nm = -mean["barrier"] / (4 * pi) / BOHR
print(f"surface: electrons beyond edge = {spill_nm:.4f} /nm^2")
print(f"surface: field strength at edge = {E_OVER_EPS0*spill_nm:.2f} V/nm")
print(f"surface: first moment of charge = {dipole_nm:.4f} e/nm")
print(f"surface: moment / spilled charge = {-dipole_nm/spill_nm:.4f} nm")
print(f"surface: barrier D = {mean['barrier']*HARTREE:.3f} eV")
print(f"work function, D - mu_bulk = {phi_split*HARTREE:.3f} eV")
print(f"work function, Fermi level = {mean['phi']*HARTREE:.3f} eV")
phis = np.array([s["phi"] for s in slabs]) * HARTREE
print(f"work function: spread over slab widths = {np.ptp(phis):.3f} eV")
print(f"edge energy rise, slab = {mean['edge_rise']*HARTREE:.3f} eV")
print(f"edge energy rise, force balance = {edge_rise_theory*HARTREE:.3f} eV")
print(f"single slab: width = {test_width*BOHR:.3f} nm")
print(f"single slab: Phi from Fermi level = {reference['phi']*HARTREE:.4f} eV")
print(f"single slab: Phi from total energies = {removal*HARTREE:.4f} eV")
print(f"single slab: D = {reference['barrier']*HARTREE:.3f} eV")
print(f"ions: valence = {valence}, core radius = {core_radius*BOHR:.4f} nm")
for face, d in spacings.items():
    print(f"ions {face}: plane spacing = {d*BOHR:.4f} nm")
for face, run in ionic_runs.items():
    print(f"ions {face}: W = {ionic_terms[face]*HARTREE:.3f}, "
          f"D = {run['barrier']*HARTREE:.3f}, Phi = {run['phi']*HARTREE:.3f} eV")
print(f"300 K: shift of kinetic chemical potential = {thermal_shift:.2e} eV")
print(f"field 0.1 MV/cm: image-force lowering = {top.fun:.3f} eV")
print(f"field 0.1 MV/cm: barrier top at = {top.x:.2f} nm")
print("done: every assertion held")
```

Printed output:

```
e/eps0 = 18.0951 V nm
sheet profile: potential step, Poisson = -4.2343 V
sheet profile: step, first moment = -4.2343 V
charged profile (0.01 e/nm^2): inner slope = 0.1810 V/nm
crystal model: period = 0.30 nm, density = 80 /nm^3
crystal model: ion width = 0.03 nm, edge = 0.10 nm
crystal: mean-potential step, Poisson = -8.396 V
crystal: step from averaged density = -8.396 V
crystal: step from cell boundary = -3.619 V
crystal: raw moment/eps0, cut at boundary = -2.75 V
crystal: raw moment/eps0, cut 1/4 period on = -253.13 V
jellium: electron density = 8.0e+22 cm^-3
jellium: Fermi wavelength = 0.4713 nm
slab widths: 2.357 to 2.750 nm, 6 slabs
bulk: kinetic Fermi energy = 6.770 eV
bulk: exchange-correlation potential = -7.335 eV
bulk: mu_bulk = -0.565 eV
surface: density at edge / bulk density = 0.433
surface: electrons beyond edge = 2.0152 /nm^2
surface: field strength at edge = 36.47 V/nm
surface: first moment of charge = -0.1619 e/nm
surface: moment / spilled charge = 0.0803 nm
surface: barrier D = 2.929 eV
work function, D - mu_bulk = 3.494 eV
work function, Fermi level = 3.494 eV
work function: spread over slab widths = 0.052 eV
edge energy rise, slab = 1.012 eV
edge energy rise, force balance = 1.010 eV
single slab: width = 2.592 nm
single slab: Phi from Fermi level = 3.4658 eV
single slab: Phi from total energies = 3.4661 eV
single slab: D = 2.897 eV
ions: valence = 3, core radius = 0.0850 nm
ions (111): plane spacing = 0.3068 nm
ions (100): plane spacing = 0.2657 nm
ions face-averaged: W = -1.010, D = 2.163, Phi = 3.742 eV
ions (111): W = -0.445, D = 2.564, Phi = 3.577 eV
ions (100): W = 0.974, D = 3.688, Phi = 3.281 eV
300 K: shift of kinetic chemical potential = -8.12e-05 eV
field 0.1 MV/cm: image-force lowering = 0.120 eV
field 0.1 MV/cm: barrier top at = 6.00 nm
done: every assertion held
```
